Dear Clara,

You apply a voltage step to an oxide with a lithium-bearing electrode on one face and record the current as Li$^+$ ions cross. Below are the law for that current up to the arrival of the first ions, two derivations of it, and the premises of each.

## Conventions and result

The oxide fills $0<x<d$, with the emitting electrode at $x=0$ and the collector at $x=d$. Its permittivity is $\varepsilon$, and $C=\varepsilon/d$ is its capacitance per area. The potential drop from emitter to collector is zero before $t=0$ and $V>0$ afterwards. Field $E$ and current density $J$ count as positive towards the collector, $\rho$ is the ion charge density, $q$ the elementary charge, and $e$ the base of natural logarithms.

The shared premises are:

- The geometry is planar, and the oxide holds no charge before the step.
- One ion species drifts with velocity $\mu E$ at constant mobility $\mu$, without diffusion, trapping or recombination.
- The emitter releases ions freely, so that $E(0,t)=0$ for $t>0$ while its reservoir lasts.
- The circuit has no series resistance. The charging impulse at $t=0$ is not counted in $J$.

With

$$t_0=\frac{d^2}{\mu V},\qquad J_0=\frac{\varepsilon\mu V^2}{2d^3},$$

the current until the front arrives is

$$J(t)=\frac{J_0}{\left(1-t/2t_0\right)^2},\qquad 0<t<t_1,\qquad t_1=2\left(1-e^{-1/2}\right)t_0 .$$

Thus $t_1$ is 0.787 $t_0$, and the current there is $J(t_1)=eJ_0$. The reservoir must hold more than $\sqrt e\,CV$ per area for the law to last until the front arrives and for the source to keep emitting afterwards.

## First derivation: integrate the current across the oxide

The sum of drift and displacement current does not depend on $x$:

$$J(t)=\mu\rho E+\varepsilon\frac{\partial E}{\partial t}.$$

Gauss's law, $\rho=\varepsilon\,\partial E/\partial x$, turns the drift term into a derivative, $\mu\rho E=\tfrac12\varepsilon\mu\,\partial(E^2)/\partial x$. Integrate over the oxide:

$$Jd=\frac{\varepsilon\mu}{2}\left[E(d,t)^2-E(0,t)^2\right]+\varepsilon\frac{d}{dt}\int_0^dE\,dx .$$

The last integral is the constant $V$, so its derivative vanishes. The emitter field is zero. Writing $E_d(t)=E(d,t)$, we have

$$J=\frac{\varepsilon\mu E_d^2}{2d}.\tag{1}$$

Before the front arrives there are no ions at the collector, so the current there is pure displacement current, $J=\varepsilon\,dE_d/dt$. Equating the two expressions gives

$$\frac{dE_d}{dt}=\frac{\mu E_d^2}{2d}.$$

At $t=0^+$ the first ions form a sheet at $x=0$ that screens the emitter. They have not yet moved, so the field in the rest of the oxide is $V/d$. Separating variables from this initial value,

$$\frac1{E_d}=\frac dV-\frac{\mu t}{2d},\qquad E_d=\frac{V/d}{1-t/2t_0}.$$

Insertion into (1) gives the stated $J(t)$.

The region ahead of the front is free of charge, so its field is uniform and equal to $E_d$. The front position $x_f$ therefore obeys $dx_f/dt=\mu E_d$, and

$$x_f=-2d\,\ln\!\left(1-\frac t{2t_0}\right).$$

Setting $x_f=d$ gives $1-t_1/2t_0=e^{-1/2}$, hence the stated $t_1$ and $J(t_1)=eJ_0$.

The ions in the oxide carry the charge $\varepsilon E_d$ per area, by Gauss's law with $E(0,t)=0$. This charge grows from $CV$ at the start to $\sqrt e\,CV$ at $t_1$, which fixes the reservoir condition.

## Second derivation: follow the ions and count charge

Let $Q(t)$ be the charge per area emitted up to time $t<t_1$. Label each ion by $\sigma$, the emitted charge per area ahead of it. The charge between the emitter and that ion is $Q-\sigma$, so Gauss's law gives the field acting on it:

$$E_\sigma(t)=\frac{Q(t)-\sigma}{\varepsilon}.$$

An ion with smaller $\sigma$ is in a larger field and moves faster. The ions therefore keep their order, and the labels stay valid. If the ion leaves the emitter at time $t_\sigma$, its position is

$$x_\sigma(t)=\frac\mu\varepsilon\int_{t_\sigma}^t\left[Q(s)-\sigma\right]ds .$$

Now impose the voltage. Integration by parts, with $\varepsilon\,\partial E/\partial x=\rho$ and $\varepsilon E_d=Q$, gives

$$V=\int_0^dE\,dx=\frac{Qd}{\varepsilon}-\frac1\varepsilon\int_0^{Q(t)}x_\sigma(t)\,d\sigma .$$

At an earlier time $s$ the released ions are those with $0<\sigma<Q(s)$. Exchanging the order of integration,

$$\int_0^{Q(t)}x_\sigma\,d\sigma=\frac\mu\varepsilon\int_0^tds\int_0^{Q(s)}\left[Q(s)-\sigma\right]d\sigma=\frac{\mu}{2\varepsilon}\int_0^tQ(s)^2\,ds .$$

The voltage condition has become an equation for $Q$ alone. With $u=Q/CV$ and $\tau=t/t_0$ it reads

$$u(\tau)=1+\frac12\int_0^\tau u(\tau')^2\,d\tau'.\tag{2}$$

Its value at $\tau=0$ shows that the charge $CV$ is released at once.

Solve (2) by a power series, $u=\sum_n a_n\tau^n$. Comparing coefficients,

$$a_0=1,\qquad (n+1)\,a_{n+1}=\frac12\sum_{k=0}^n a_ka_{n-k}.$$

If $a_k=2^{-k}$ for all $k\le n$, the sum is $(n+1)2^{-n}$ and $a_{n+1}=2^{-(n+1)}$. By induction the series is geometric, and for $\tau<2$

$$u=\frac1{1-\tau/2}.$$

There is no second continuous solution. If two solutions are bounded by $M$ on an interval starting at zero, their difference $\delta$ obeys $|\delta(\tau)|\le M\int_0^\tau|\delta|\,d\tau'$, and Grönwall's inequality makes it zero.

Before the front arrives, the collector carries the charge $-Q$ per area, and no ion has reached it. The circuit current is therefore

$$J=\frac{dQ}{dt}=\frac{CV}{t_0}\frac{du}{d\tau}=\frac{J_0}{(1-\tau/2)^2},$$

because $CV/t_0=2J_0$. The front is the ion with $\sigma=0$. Integrating the series term by term,

$$\frac{x_0}{d}=\int_0^\tau u\,d\tau'=\sum_{n=0}^\infty\frac{\tau^{n+1}}{(n+1)2^n}=-2\ln\!\left(1-\frac\tau2\right).$$

This equals 1 at $\tau=2(1-e^{-1/2})$, where $u=\sqrt e$ and $J=eJ_0$.

This route also gives the positions of all the ions. With $z=\sigma/CV$,

$$\frac{x_\sigma}{d}=\begin{cases}2\ln u-z\tau,&0\le z\le1,\\[2pt]2\ln(u/z)-2+2z/u,&1\le z\le u.\end{cases}$$

The first line describes the ions released at $t=0$. Within that group $x_\sigma$ falls linearly with $\sigma$, so the density behind the front is uniform:

$$\rho=-\frac{d\sigma}{dx_\sigma}=\frac{\varepsilon}{\mu t}.\tag{3}$$

## Why the maximum is a cusp

Add one premise for times just after $t_1$: ions reaching the collector either leave the oxide or stop in a sheet of zero thickness at $x=d$. Take $E_d$ as the field just inside that face. Equation (1) still holds, but the current at the collector now includes drift:

$$\frac{\varepsilon\mu E_d^2}{2d}=\varepsilon\frac{dE_d}{dt}+\mu\rho E_d .$$

With (3) for the density of the arriving ions,

$$\frac1{E_d}\frac{dE_d}{dt}=\frac{\mu E_d}{2d}-\frac1t .$$

Since $J\propto E_d^2$, the logarithmic slope of the current is twice this. At $t_1$, where $E_d=\sqrt e\,V/d$, it changes as follows:

$$t_0\frac{d\ln J}{dt}:\qquad \sqrt e\;\longrightarrow\;\sqrt e\,\frac{\sqrt e-2}{\sqrt e-1}.$$

The values are 1.65 before and −0.893 after. The current has a sharp peak at $t_1$.

For comparison, take the steady current of the same oxide with an unlimited supply. Then $J=\varepsilon\mu E\,dE/dx$ gives $E=\sqrt{2Jx/\varepsilon\mu}$. Setting the integral of this field equal to $V$ yields the Mott–Gurney value

$$J_{\rm MG}=\frac98\frac{\varepsilon\mu V^2}{d^3}.$$

The peak stands at $J(t_1)/J_{\rm MG}=4e/9$, which is 1.21.

## Numbers for a model oxide

Take a thickness of 100 nm and a step of 8 V. For the model I assume a relative permittivity of 3.9 and an ion mobility of 2 × 10⁻¹¹ cm²/(V s).

| Quantity | Model value |
|---|---|
| $t_0$ | 0.625 s |
| Arrival time $t_1$ | 0.492 s |
| Initial current $J_0$ | 221 nA/cm² |
| Peak current $J(t_1)$ | 601 nA/cm² |
| Ions released at once, $CV/q$ | 1.72 × 10¹² cm⁻² |
| Ions released by $t_1$, $\sqrt e\,CV/q$ | 2.84 × 10¹² cm⁻² |

Suppose the reservoir holds $N=$ 2 × 10¹² ions per cm². That exceeds $CV/q$ but falls short of the last entry. The source runs out when $Q=qN$, at

$$t_x=2t_0\left(1-\frac{CV}{qN}\right),$$

which is 0.172 s in this model, before the front arrives. From then until the front arrives, the charge in the oxide is fixed while $E_d$ still rises, so the emitter field is positive and the law no longer holds.

Under the premises above, and if the reservoir holds more than $\sqrt e\,CV$ per area, your trace offers one measurement and two checks:

- The peak time gives the mobility, $\mu=2(1-e^{-1/2})\,d^2/(Vt_1)$, without the permittivity.
- The peak current divided by the current extrapolated to $t=0^+$ must be $e$.
- The product $J(t_1)\,t_1$ must be $(e-\sqrt e)\,CV$, or 1.07 $CV$, whatever the mobility.

## What each route assumes

Both routes use all the shared premises, but they use them at different places.

**The first route** needs the total current to be the same at every $x$. Constant $\mu$ lets it write the drift current as a derivative of $E^2$, and constant $V$ removes the displacement term. The initial field $V/d$ is a separate input, obtained from the ions' positions at $t=0^+$. The distribution of ions behind the front is not needed for $J(t)$ or $t_1$.

**The second route** makes no use of the total current inside the oxide. It needs Gauss's law, the drift law for each ion, an oxide that starts empty, and ions that keep their order. Constant $\mu$ lets it take the mobility outside the sum over ions. The voltage enters through its value at each instant, and this also supplies the initial charge $CV$. The circuit current comes from the charge on the collector, which requires that no ion has arrived there.